**Punctured-mesh errors and exact exchange**

For a term $g$ homogeneous of degree $\gamma>-d$ at the origin, the program tests the quadrature error $C[g]h^{d+\gamma}$, where $h$ is the mesh spacing, $d$ the dimension and $C[g]$ the analytically continued lattice sum. It asserts agreement between direct mesh sums and this law for several degrees in one, two and three dimensions, including a logarithmic case and the vanishing power-law error of the polynomial term $q^2$. For a Gaussian charge repeated as a chain, a sheet and a crystal, the asserted agreement with the derived energy errors is within $10^{-11}$ hartree. For a two-site model insulator, reciprocal-mesh exchange energies are compared with a real-space density-matrix sum. The output shows successive errors scaling as $N_k^{-1/3}$, $N_k^{-1}$ and $N_k^{-5/3}$, where $N_k$ is the number of mesh points. At the wave vector $(\pi/2a)(1,1,1)$, with $a$ the lattice constant, it also shows an error near $N_k^{-1}$ for the empty orbital and near $N_k^{-1/3}$ for the occupied one. The empty-orbital power depends on the wave vector: at the zone centre of this model the error falls faster. With screened exchange, keeping the finite value at zero momentum brings the error below $10^{-9}$ hartree at $16^3$ points, while omitting it costs $2.93\times10^{-4}$ hartree.

## Numerical verification

```python
"""Punctured-mesh quadrature of point singularities, applied to exact exchange.

Result under test: if f(q) has homogeneous terms g_j of degree gamma_j > -d at
q = 0, the mesh sum without q = 0 differs from the integral by
    sum_j C[g_j] h**(d + gamma_j),   h proportional to Nk**(-1/d),
where C[g] is the analytically continued lattice sum of g (lattice zeta value).
Symbols: d dimension, h mesh spacing, N1 mesh points per axis, Nk = N1**d,
a lattice constant, sigma Gaussian charge width, P(Q) squared-overlap function.
Hartree atomic units are used throughout.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy.special import erf, erfc, exp1, gamma as Gamma, digamma
from scipy.integrate import quad
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
PI = np.pi


def lattice_zeta(dim, degree, quartic=False):
    """Continued sum over nonzero integer vectors of |n|^degree, or of
    K4(n)|n|^(degree-4) with K4 = sum n_i^4 - (3/5)|n|^4 (dim = 3)."""
    ell = 4 if quartic else 0
    nu = mp.mpf(ell - degree) / 2
    dual = mp.mpf(dim) / 2 + ell - nu
    shells = {}
    for n in itertools.product(range(-3, 4), repeat=dim):
        r2 = sum(i * i for i in n)
        if r2:
            w = sum(i**4 for i in n) - 0.6 * r2**2 if quartic else 1.0
            shells[r2] = shells.get(r2, 0.0) + w
    total = mp.mpf(0)
    for r2, w in shells.items():
        z = mp.pi * r2
        total += w * (mp.expint(1 - nu, z) + mp.expint(1 - dual, z))
    if not quartic:
        total -= 1 / nu + 1 / dual
    return float(mp.re(mp.pi**nu * mp.rgamma(nu) * total))


def punctured_sum(dim, h, func, reach=6.5):
    """h^dim times the sum of func over the cubic mesh without the origin."""
    m = int(np.ceil(reach / h))
    axis = h * np.arange(-m, m + 1)
    rest = np.array([c.ravel() for c in
                     np.meshgrid(*[axis] * min(dim, 2), indexing="ij")])
    total = 0.0
    for x in (axis if dim == 3 else [None]):
        q = rest if x is None else np.vstack([np.full(rest.shape[1], x), rest])
        if x is None or x == 0:
            q = q[:, np.any(q != 0, axis=0)]
        total += np.sum(func(q))
    return h**dim * total


# ---- lattice zeta values against number-theoretic closed forms
for g in (-0.5, 0.7):
    assert abs(lattice_zeta(1, g) - 2 * float(mp.zeta(-g))) < 1e-10
half = mp.mpf(1) / 2
beta_half = 4**(-half) * (mp.zeta(half, 0.25) - mp.zeta(half, 0.75))
Z2 = lattice_zeta(2, -1)
assert abs(Z2 - float(4 * mp.zeta(half) * beta_half)) < 1e-10
for d in (1, 2, 3):
    assert abs(lattice_zeta(d, 1e-8) + 1) < 1e-6
Z3 = lattice_zeta(3, -2)
Z4 = lattice_zeta(3, 2, quartic=True)
print("Lattice zeta, square mesh, degree -1: %.6f" % Z2)
print("Lattice zeta, cubic mesh, degree -2: %.6f" % Z3)
print("Cubic Madelung number -zeta/pi: %.6f" % (-Z3 / PI))
print("Lattice zeta, cubic quartic harmonic, degree 2: %.6f" % Z4)


# ---- scaled error with a compact cutoff is independent of h
def cutoff(q):
    x = np.abs(q) - 0.5
    if x <= 0:
        return 1.0
    if x >= 1:
        return 0.0
    up, down = np.exp(-1 / (1 - x)), np.exp(-1 / x)
    return up / (up + down)


power = -0.5
integral = 2 * (0.5**(1 + power) / (1 + power)
                + quad(lambda q: cutoff(q) * q**power, 0.5, 1.5,
                       epsabs=1e-13, epsrel=1e-13)[0])
for h in (0.01, 0.005):
    mesh = h * np.arange(1, int(1.5 / h) + 1)
    s = 2 * h * sum(cutoff(q) * q**power for q in mesh)
    scaled = (s - integral) / h**(1 + power)
    assert abs(scaled - 2 * float(mp.zeta(-power))) < 1e-6
print("Scaled error, compact cutoff, d=1, degree -0.5: %.6f" % scaled)

# ---- exponents and three-term series for |q|^gamma exp(-q^2)
print("d, degree, measured Nk exponent, predicted Nk exponent")
for d, g in ((1, -0.5), (2, -1), (2, 1), (3, -2), (3, -1), (3, 1)):
    exact = PI**(d / 2) * Gamma((d + g) / 2) / Gamma(d / 2)
    errors = []
    for h in (0.2, 0.1):
        s = punctured_sum(d, h, lambda q: np.sum(q * q, axis=0)**(g / 2)
                          * np.exp(-np.sum(q * q, axis=0)))
        errors.append(s - exact)
    series = 0.0
    for j in range(3):
        deg = g + 2 * j
        coefficient = -1.0 if deg == 0 else lattice_zeta(d, deg)
        series += (-1)**j / float(mp.factorial(j)) * coefficient * h**(d + deg)
    assert abs(errors[1] / series - 1) < 1e-5
    measured = -np.log2(abs(errors[0] / errors[1])) / d
    assert abs(measured + (d + g) / d) < 0.02
    print("  %d  %5.1f  %8.4f  %8.4f" % (d, g, measured, -(d + g) / d))

# ---- a polynomial term that vanishes at q = 0 leaves no power-law error
poly = punctured_sum(3, 0.2, lambda q: np.sum(q * q, axis=0)
                     * np.exp(-np.sum(q * q, axis=0))) - 1.5 * PI**1.5
assert abs(poly) < 1e-11

# ---- q^2 ln|q| in one dimension: cubic law in h without a logarithm
h = 0.05
exact = 0.5 * Gamma(1.5) * digamma(1.5)
err = punctured_sum(1, h, lambda q: q[0]**2 * np.log(np.abs(q[0]))
                    * np.exp(-q[0]**2)) - exact
log_coefficient = -2 * float(mp.diff(mp.zeta, -2))
assert abs(err / h**3 / log_coefficient - 1) < 0.01
print("q^2 ln|q|, d=1: error/h^3 %.5f, predicted %.5f"
      % (err / h**3, log_coefficient))

# ---- direction-dependent degree-zero term on cubic and tetragonal meshes
direction = {}
for c in (1.0, 1.5):
    vals = []
    for h in (0.3, 0.2):
        def directional(q):
            r2 = q[0]**2 + q[1]**2 + (c * q[2])**2
            return (c * q[2])**2 / r2 * np.exp(-r2)
        s = c * punctured_sum(3, h, directional)
        vals.append((s - PI**1.5 / 3) / (c * h**3))
    assert abs(vals[0] - vals[1]) < 1e-8
    direction[c] = vals[1]
assert abs(direction[1.0] + 1 / 3) < 1e-8
assert abs(direction[1.5] + 1 / 3) > 0.01
print("C/V of qz^2/q^2: cubic %.6f, tetragonal c/a=1.5 %.6f"
      % (direction[1.0], direction[1.5]))

# ---- one Gaussian charge repeated in one, two or three directions
a, sigma = 6.0, 1.0
limit = -1 / (sigma * np.sqrt(PI))
print("Lattice constant %.1f bohr, charge width %.1f bohr" % (a, sigma))
print("Gaussian-charge exchange limit: %.8f hartree" % limit)
print("Gaussian charge: d, N1, error, formula (hartree)")
kernels = {
    1: lambda q: exp1(sigma**2 * q[0]**2),
    2: lambda q: 2 * PI * erfc(sigma * np.hypot(q[0], q[1]))
    / np.hypot(q[0], q[1]),
    3: lambda q: 4 * PI * np.exp(-sigma**2 * np.sum(q * q, axis=0))
    / np.sum(q * q, axis=0)}
for d in (1, 2, 3):
    for N1 in (4, 8, 16):
        h = 2 * PI / (a * N1)
        err = -punctured_sum(d, h, kernels[d]) / (2 * PI)**d - limit
        bracket = {1: h * (np.euler_gamma + 2 * np.log(sigma * h / (2 * PI))),
                   2: 2 * PI * Z2 * h + 4 * np.sqrt(PI) * sigma * h**2,
                   3: 4 * PI * (Z3 * h + sigma**2 * h**3)}[d]
        formula = -bracket / (2 * PI)**d
        assert abs(err - formula) < 1e-11
        if N1 > 4:
            print("  %d  %2d  %.8f  %.8f" % (d, N1, err, formula))

# ---- two-site insulator, CsCl geometry, one doubly occupied band
onsite, hop, omega = 0.2, 0.025, 0.11


def mixing_angle(px, py, pz):
    """Angle of the 2x2 Hamiltonian; arguments are k_i * a."""
    eps = -8 * hop * np.cos(px / 2) * np.cos(py / 2) * np.cos(pz / 2)
    return np.arctan2(eps, onsite)


def projector_fft(N1):
    """Fourier transforms of the periodic density-matrix blocks AA, BB, AB."""
    p = 2 * PI * np.arange(N1) / N1
    px, py, pz = np.meshgrid(p, p, p, indexing="ij")
    th = mixing_angle(px, py, pz)
    blocks = ((1 - np.cos(th)) / 2, (1 + np.cos(th)) / 2,
              -np.sin(th) / 2 * np.exp(-0.5j * (px + py + pz)))
    return [np.fft.fftn(b) for b in blocks]


def overlap_table(N1):
    """k-averaged squared overlap on the mesh, period 2*N1 along each axis."""
    AA, BB, AB = projector_fft(N1)
    same = np.fft.ifftn(np.abs(AA)**2 + np.abs(BB)**2) / N1**3
    cross = 2 * np.fft.ifftn(np.abs(AB)**2) / N1**3
    n = np.arange(2 * N1)
    phase = np.exp(1j * PI / N1 * (n[:, None, None] + n[None, :, None] + n))
    return (np.tile(same, (2, 2, 2)) + phase * np.tile(cross, (2, 2, 2))).real


def bare(q2):
    return 4 * PI / q2 * np.exp(-sigma**2 * q2)


def screened(q2):
    return bare(q2) * (1 - np.exp(-q2 / (4 * omega**2)))


def mesh_exchange(N1, table, kernel):
    """Exchange energy from the reciprocal mesh with Q = 0 omitted."""
    h = 2 * PI / (a * N1)
    m = int(np.ceil(6.0 / (sigma * h)))
    n = np.arange(-m, m + 1)
    idx = n % (2 * N1)
    plane = (n[:, None]**2 + n[None, :]**2).astype(float)
    total = 0.0
    for n0, i0 in zip(n, idx):
        q2 = h**2 * (plane + n0**2)
        if n0 == 0:
            q2[m, m] = np.inf
        total += np.sum(table[i0][np.ix_(idx, idx)] * kernel(q2))
    return -h**3 * total / (2 * PI)**3


def potential(r, width):
    safe = np.where(r > 0, r, 1.0)
    return np.where(r > 0, erf(safe / (2 * width)) / safe,
                    1 / (width * np.sqrt(PI)))


# Real-space reference from the short-ranged density matrix
NR = 32
gAA, gBB, gAB = [(b / NR**3).real for b in projector_fft(NR)]
cells = np.fft.fftfreq(NR) * NR
R = a * np.array(np.meshgrid(cells, cells, cells, indexing="ij"))
RAB = R + a / 2
dist, distAB = np.sqrt(np.sum(R**2, axis=0)), np.sqrt(np.sum(RAB**2, axis=0))
weight, weightAB = gAA**2 + gBB**2, 2 * gAB**2
V, VAB = potential(dist, sigma), potential(distAB, sigma)
Ex = -np.sum(weight * V) - np.sum(weightAB * VAB)
wide = np.sqrt(sigma**2 + 1 / (4 * omega**2))
Ex_sr = (Ex + np.sum(weight * potential(dist, wide))
         + np.sum(weightAB * potential(distAB, wide)))


def moment(f):
    return np.sum(weight * f(R)) + np.sum(weightAB * f(RAB))


assert abs(moment(lambda r: 1.0 + 0 * r[0]) - 1) < 1e-12
spread = moment(lambda r: r[0]**2) / 2
quartic = (moment(lambda r: r[0]**4) - 3 * moment(lambda r: r[0]**2 * r[1]**2)) / 24
# the same spread from the k-derivative of the occupied projector
p = 2 * PI * np.arange(NR) / NR
px, py, pz = np.meshgrid(p, p, p, indexing="ij")
eps = -8 * hop * np.cos(px / 2) * np.cos(py / 2) * np.cos(pz / 2)
deps = 4 * a * hop * np.sin(px / 2) * np.cos(py / 2) * np.cos(pz / 2)
metric = np.mean((onsite * deps / (onsite**2 + eps**2))**2) / 4
assert abs(metric / spread - 1) < 1e-8

# Orbital exchange energies at k = (pi/2a)(1,1,1)
k0 = PI / 2
th0 = float(mixing_angle(k0, k0, k0))
arg, argAB = k0 / a * np.sum(R, axis=0), k0 / a * np.sum(RAB, axis=0)
mAA = -np.sum(gAA * V * np.cos(arg))
mBB = -np.sum(gBB * V * np.cos(arg))
mAB = -np.sum(gAB * VAB * np.cos(argAB))
matrix = np.array([[mAA, mAB], [mAB, mBB]])
low = np.array([-np.sin(th0 / 2), np.cos(th0 / 2)])
high = np.array([np.cos(th0 / 2), np.sin(th0 / 2)])
val_ref, con_ref = low @ matrix @ low, high @ matrix @ high
eps0 = -8 * hop * np.cos(k0 / 2)**3
slope0 = onsite * 4 * a * hop * np.sin(k0 / 2) * np.cos(k0 / 2)**2 \
    / (onsite**2 + eps0**2)
local_metric = slope0**2 / 4

print("On-site +-%.3f hartree, hopping %.3f hartree" % (onsite, hop))
print("Real-space exchange energy per cell: %.8f hartree" % Ex)
print("Band spread s: %.6f bohr^2" % spread)
print("Quartic anisotropy beta: %.6f bohr^4" % quartic)
print("N1, Ex on mesh (hartree)")
sizes = (8, 12, 16, 24)
rows, orbital = [], []
for N1 in sizes:
    h = 2 * PI / (a * N1)
    table = overlap_table(N1)
    energy = mesh_exchange(N1, table, bare)
    terms = -np.array([Z3 * h, (sigma**2 + spread) * h**3,
                       quartic * Z4 * h**5]) / (2 * PI**2)
    e0 = energy - Ex
    rows.append([e0, e0 - terms[0], e0 - terms[0] - terms[1], e0 - terms.sum()])
    if N1 >= 16:
        assert abs(rows[-1][2] / terms[2] - 1) < 0.03
    print("  %2d  %.8f" % (N1, energy))
    ph = k0 + 2 * PI * np.arange(2 * N1) / N1
    thq = mixing_angle(*np.meshgrid(ph, ph, ph, indexing="ij"))
    occupied = np.cos((thq - th0) / 2)**2
    ev = mesh_exchange(N1, occupied, bare) - val_ref
    ec = mesh_exchange(N1, 1 - occupied, bare) - con_ref
    orbital.append([ev, ec, ec - ev])
    if N1 == 16:
        h_sr = h
        omitted = mesh_exchange(N1, table, screened) - Ex_sr
        kept = omitted - h**3 * (PI / omega**2) * table[0, 0, 0] / (2 * PI)**3
print("N1, error: raw, after 1, 2, 3 corrections (hartree)")
for N1, row in zip(sizes, rows):
    print("  %2d  %.3e  %.3e  %.3e  %.3e" % ((N1,) + tuple(row)))
rows, orbital = np.array(rows), np.array(orbital)
log_nk = 3 * np.log(sizes[3] / sizes[2])
rates = np.log(np.abs(rows[3, :3] / rows[2, :3])) / log_nk
assert np.all(np.abs(rates + np.array([1, 3, 5]) / 3) < 0.03)
print("Nk exponents, N1 16 to 24: %.4f %.4f %.4f" % tuple(rates))

h = 2 * PI / (a * sizes[3])
con_formula = local_metric * h**3 / (2 * PI**2)
val_formula = -(Z3 * h + (sigma**2 + local_metric) * h**3) / (2 * PI**2)
assert abs(orbital[3, 1] / con_formula - 1) < 0.05
assert abs(orbital[3, 0] / val_formula - 1) < 1e-4
orates = np.log(np.abs(orbital[3] / orbital[2])) / log_nk
assert np.all(np.abs(orates + np.array([1 / 3, 1, 1 / 3])) < 0.03)
print("Exchange energy, valence %.6f, conduction %.6f hartree"
      % (val_ref, con_ref))
print("N1=24 errors: valence %.4e, conduction %.4e hartree"
      % (orbital[3, 0], orbital[3, 1]))
print("N1=24 formulas: valence %.4e, conduction %.4e hartree"
      % (val_formula, con_formula))
print("Exponents: valence %.4f, conduction %.4f, gap %.4f" % tuple(orates))
print("N1=24 gap error: %.6f hartree = %.4f eV"
      % (orbital[3, 2], orbital[3, 2] * HARTREE_EV))

omitted_formula = h_sr**3 * PI / omega**2 / (2 * PI)**3
assert abs(kept) < 1e-9
assert abs(omitted / omitted_formula - 1) < 1e-5
print("Screening parameter: %.2f bohr^-1" % omega)
print("Screened exchange per cell: %.8f hartree" % Ex_sr)
print("Screened, N1=16, q=0 omitted: error %.4e hartree" % omitted)
print("Screened, N1=16, q=0 kept: |error| below 1e-9 hartree: %s"
      % (abs(kept) < 1e-9))
print("OK")
```

It prints:

```
Lattice zeta, square mesh, degree -1: -3.900265
Lattice zeta, cubic mesh, degree -2: -8.913633
Cubic Madelung number -zeta/pi: 2.837297
Lattice zeta, cubic quartic harmonic, degree 2: 0.451103
Scaled error, compact cutoff, d=1, degree -0.5: -2.920709
d, degree, measured Nk exponent, predicted Nk exponent
  1   -0.5   -0.4992   -0.5000
  2   -1.0   -0.4987   -0.5000
  2    1.0   -1.5028   -1.5000
  3   -2.0   -0.3317   -0.3333
  3   -1.0   -0.6653   -0.6667
  3    1.0   -1.3356   -1.3333
q^2 ln|q|, d=1: error/h^3 0.06094, predicted 0.06090
C/V of qz^2/q^2: cubic -0.333333, tetragonal c/a=1.5 -0.857167
Lattice constant 6.0 bohr, charge width 1.0 bohr
Gaussian-charge exchange limit: -0.56418958 hartree
Gaussian charge: d, N1, error, formula (hartree)
  1   8  0.14927472  0.14927472
  1  16  0.08907792  0.08907792
  2   8  0.07817834  0.07817834
  2  16  0.03985847  0.03985847
  3   8  0.05899674  0.05899674
  3  16  0.02954098  0.02954098
On-site +-0.200 hartree, hopping 0.025 hartree
Real-space exchange energy per cell: -0.54634474 hartree
Band spread s: 0.227767 bohr^2
Quartic anisotropy beta: -0.284628 bohr^4
N1, Ex on mesh (hartree)
   8  -0.48737365
  12  -0.50697913
  16  -0.51680699
  24  -0.52664645
N1, error: raw, after 1, 2, 3 corrections (hartree)
   8  5.897e-02  -1.393e-04  2.340e-07  -1.597e-08
  12  3.937e-02  -4.130e-05  3.283e-08  -8.970e-11
  16  2.954e-02  -1.743e-05  7.801e-09  -1.101e-11
  24  1.970e-02  -5.166e-06  1.028e-09  -6.432e-13
Nk exponents, N1 16 to 24: -0.3331 -0.9998 -1.6660
Exchange energy, valence -0.544944, conduction -0.019245 hartree
N1=24 errors: valence 1.9698e-02, conduction 9.2864e-07 hartree
N1=24 formulas: valence 1.9698e-02, conduction 9.3521e-07 hartree
Exponents: valence -0.3331, conduction -0.9927, gap -0.3330
N1=24 gap error: -0.019697 hartree = -0.5360 eV
Screening parameter: 0.11 bohr^-1
Screened exchange per cell: -0.42569567 hartree
Screened, N1=16, q=0 omitted: error 2.9346e-04 hartree
Screened, N1=16, q=0 kept: |error| below 1e-9 hartree: True
OK
```
